# Quasiparticle vertex, from GW to the selenium-height mode

I let $u$ be the amplitude of a static, zone-centre lattice displacement which the electrons follow adiabatically. The symbol $\partial_u$ means a derivative at fixed frequency $\omega$ in a fixed basis, and $d/du$ is the total derivative along the solution. Near the energy of interest I take the self-energy $\Sigma(\omega,u)$ as Hermitian and the quasiparticle level as nondegenerate.

## Problem 1: differentiate the quasiparticle equation

The normalised state $\psi$ obeys
$$K(E,u)\,\psi=E\,\psi,\qquad K(\omega,u)=T+V_{\rm ion}+V_H+\Sigma(\omega,u).$$
Find $dE/du$.

**Solution.** I project on $\psi$, which gives $E=\langle\psi|K(E,u)|\psi\rangle$, and differentiate. The two terms with $d\psi/du$ add up to $E\,d\langle\psi|\psi\rangle/du=0$, because $K$ is Hermitian. The kinetic energy $T$ does not depend on $u$. What remains is
$$\frac{dE}{du}=\langle\psi|\partial_uV_{\rm ion}+\partial_uV_H+\partial_u\Sigma(E)|\psi\rangle+\langle\psi|\partial_\omega\Sigma(E)|\psi\rangle\frac{dE}{du}.$$
Solving for the derivative,
$$\boxed{\frac{dE}{du}=Z\,\langle\psi|\partial_uV_{\rm ion}+\partial_uV_H+\partial_u\Sigma(E)|\psi\rangle,\qquad Z=\frac{1}{1-\langle\psi|\partial_\omega\Sigma(E)|\psi\rangle}}$$
The motion of $E$ through the frequency argument sits in $Z$, so $\partial_u\Sigma$ must be taken at fixed $\omega$.

## Problem 2: GW and hybrids as corrections to DFT

Let the Kohn–Sham and quasiparticle problems share one density and one density response. Express the vertex through $g_{\rm DFT}=\langle\psi|\partial_u(V_{\rm ion}+V_H+V_{xc})|\psi\rangle$. What changes for a hybrid functional, and what changes if a Kohn–Sham orbital $\varphi$ replaces $\psi$?

**Solution.** The Hartree terms agree, so adding and subtracting $\partial_uV_{xc}$ gives
$$\frac{dE}{du}=Z\left[g_{\rm DFT}+\langle\psi|\partial_u\Sigma(E)-\partial_uV_{xc}|\psi\rangle\right].$$
In GW, $\Sigma=iGW$, and the product rule gives $\partial_u\Sigma=i(\partial_uG)W+iG\,\partial_uW$. The constant-screening approximation keeps the first term.

A hybrid with exchange fraction $\alpha$ has $\Sigma=V_{xc}+\alpha(\Sigma_x-V_x)$, where $\Sigma_x$ is the Fock operator and $V_x$ the exchange part of $V_{xc}$. This $\Sigma$ is static, so $Z=1$ and
$$\frac{dE}{du}=g_{\rm DFT}+\alpha\,\langle\psi|\partial_u\Sigma_x-\partial_uV_x|\psi\rangle.$$

Now the orbital. Suppose the energy is computed from $E=\langle\varphi|h_{\rm KS}+\Sigma(E)-V_{xc}|\varphi\rangle$, with $h_{\rm KS}\varphi=\varepsilon\varphi$. The response $\varphi'=d\varphi/du$ drops out of the $h_{\rm KS}$ term by normalisation, but it survives in the correction:
$$\frac{dE}{du}=Z_\varphi\left[\langle\varphi|\partial_uh_{\rm KS}+\partial_u\Sigma-\partial_uV_{xc}|\varphi\rangle+2\,{\rm Re}\langle\varphi'|\Sigma(E)-V_{xc}|\varphi\rangle\right].$$
Here $Z_\varphi$ is $Z$ evaluated with $\varphi$. The last term vanishes if $\varphi$ is also an eigenstate of $\Sigma(E)-V_{xc}$, and then $\varphi$ solves the quasiparticle equation too.

## Problem 3: a local DMFT self-energy

Let one correlated orbital $|d\rangle$, independent of $u$, carry $\Sigma_{\rm loc}(\omega,u)-V_{dc}(u)$, where $V_{dc}$ is the static double-counting potential. Find the vertex, and find where a change of the mass renormalisation with $u$ enters.

**Solution.** From here on I count energies from the chemical potential $\mu(u)$. The operator is
$$K=h_{\rm KS}-\mu+|d\rangle\left(\Sigma_{\rm loc}-V_{dc}\right)\langle d|.$$
With the orbital weight $w=|\langle d|\psi\rangle|^2$, the steps of Problem 1 give
$$\frac{dE}{du}=Z\left[g_0+w\,\partial_u(\Sigma_{\rm loc}-V_{dc})\right],\quad g_0=\langle\psi|\partial_u(h_{\rm KS}-\mu)|\psi\rangle,\quad Z=\frac{1}{1-w\,\partial_\omega\Sigma_{\rm loc}(E)}.$$

To see the mass renormalisation, I take $w=1$ and a linear self-energy, $\Sigma_{\rm loc}-V_{dc}=s(u)+[1-1/\zeta(u)]\,\omega$. Then $Z=\zeta$. With $\varepsilon=\langle d|h_{\rm KS}-\mu|d\rangle$ the level is $E=\zeta(\varepsilon+s)$. The fixed-frequency derivative at $\omega=E$ is $s'+\zeta'E/\zeta^2$, so
$$\frac{dE}{du}=\zeta(\varepsilon'+s')+\frac{\zeta'}{\zeta}E.$$
The change of $\zeta$ is therefore already inside $\partial_u\Sigma_{\rm loc}$. For this self-energy it drops out at $E=0$.

## Problem 4: a self-energy that can be diagonalised

Take $s(0)=0$ and
$$\Sigma_{\rm loc}-V_{dc}=s(u)+\frac{M^2\omega}{\omega^2-\Omega^2}.$$
Let $d$, at energy $\varepsilon_d$, hybridise through a real amplitude $t$ with an uncorrelated orbital $p$ at $\varepsilon_p<-\Omega$. Find the equation for $E$ at $u=0$, and a Hermitian matrix with the same level.

**Solution.** The $p$ row of the quasiparticle equation gives $c_p=t\,c_d/(E-\varepsilon_p)$. Inserting this in the $d$ row, and normalising, I get
$$E=\varepsilon_d+\frac{t^2}{E-\varepsilon_p}+\frac{M^2E}{E^2-\Omega^2},\qquad w=\left[1+\frac{t^2}{(E-\varepsilon_p)^2}\right]^{-1}.$$
Left side minus right side rises monotonically from $-\infty$ to $+\infty$ over $-\Omega<E<\Omega$, so exactly one root lies there. That root is my quasiparticle.

The pole term splits into $\frac{M^2}{2}\left[\frac{1}{\omega-\Omega}+\frac{1}{\omega+\Omega}\right]$. Eliminating two auxiliary levels at $\pm\Omega$, each coupled to $d$ by $M/\sqrt2$, produces this same term. In the order $d,p,+\Omega,-\Omega$ the matrix is
$$H=\begin{pmatrix}\varepsilon_d&t&M/\sqrt2&M/\sqrt2\\t&\varepsilon_p&0&0\\M/\sqrt2&0&\Omega&0\\M/\sqrt2&0&0&-\Omega\end{pmatrix}.$$
Two of its eigenvalues lie below $-\Omega$ and one above $\Omega$, so the quasiparticle is the third in ascending order. A frozen displacement of $H$ thus gives $dE/du$ without the vertex formula.

## Problem 5: the $A_{1g}$ selenium-height mode of FeSe

In the cell, two selenium atoms move by $u$ away from the iron plane, one upwards and one downwards, while iron stays at rest. Evaluate the DFT+DMFT vertex for one state in a model with one iron $d$ orbital and one selenium $p$ combination.

**Solution.** Every parameter in this table is assumed. The results therefore belong to the model, and they are not predictions for the crystal. Energies count from $\mu(u)$, and $\Omega$ does not depend on $u$.

| Quantity | Value at $u=0$ (eV) | Derivative in $u$ (eV/Å) |
|---|---:|---:|
| $\varepsilon_d$ | −0.6 | −0.3 |
| $\varepsilon_p$ | −3.0 | 0.2 |
| $t$ | 0.9 | −0.7 |
| $s$ | 0 | −0.5 |
| $M$ | 2.0 | 0.8 |
| $\Omega$ | 1.5 | 0 |

The root is $E=$ −115 meV, with iron weight $w=$ 0.911 and
$$Z=\left[1+w\,M^2\frac{E^2+\Omega^2}{(E^2-\Omega^2)^2}\right]^{-1}.$$
This gives $Z=$ 0.378. The vertex has three parts inside the bracket:
$$\frac{dE}{du}=Z\left[\underbrace{w\varepsilon_d'+(1-w)\varepsilon_p'+\frac{2w\,t\,t'}{E-\varepsilon_p}}_{g_0}+w\,s'+\frac{2w\,MM'E}{E^2-\Omega^2}\right].$$

| Part | Value (eV/Å) |
|---|---:|
| $g_0$, Kohn–Sham operator | −0.654 |
| $w\,s'$, static self-energy | −0.456 |
| pole term, dynamic self-energy | 0.149 |
| sum in the bracket | −0.960 |
| $dE/du$ after multiplication by $Z$ | −0.362 |

As a check I diagonalise $H$ at $u=\pm$0.001 Å, with $\varepsilon_d+s$ as its first entry. The central difference of the third eigenvalue is −0.362 eV/Å, in agreement with the vertex.

The level sinks as the selenium height grows. The pole term opposes this: an increase of $M$ pulls this level, which lies between $-\Omega$ and $\mu$, upwards, towards $\mu$. Freezing the self-energy and keeping $Zg_0$ would give −0.247 eV/Å, which is too small in magnitude. Keeping the whole bracket but dropping $Z$ would make the magnitude too large.

For the coupling energy I use selenium mass $m_{\rm Se}=$ 78.97 amu and an assumed phonon energy $\hbar\omega_{\rm ph}=$ 24 meV. Both selenium atoms move by $u$, so the kinetic energy per cell is $\frac12(2m_{\rm Se})\dot u^2$. The zero-point amplitude is then
$$u_0=\sqrt{\frac{\hbar}{4m_{\rm Se}\,\omega_{\rm ph}}},$$
which equals 0.0235 Å. For $N$ cells the convention is $H_{\rm ep}=N^{-1/2}\sum g\,c^\dagger c\,(b+b^\dagger)$, with $c$ the quasiparticle operator and $b$ the phonon operator. The diagonal coupling of this state is
$$g=u_0\,\frac{dE}{du}=u_0\,Z\left[g_0+w\,\partial_u(\Sigma_{\rm loc}-V_{dc})\right],$$
and its value in the model is −8.51 meV.